# Sternheimer Response at Arbitrary Wavevector from Primitive-Cell Functions: verification in Python

```python
"""Sternheimer response at arbitrary wavevector q from the primitive cell alone.

Result under test, for a 1D insulator with one doubly filled band:
  (H_{k+q} + alpha P_v - e_k) du_k = -(1 - P_v) w_tot u_k
with u_k, du_k, w_tot periodic in one cell and P_v the filled state at k+q.
The perturbation is strength * (w(x) exp(iqx) + complex conjugate).
Density response: n_q exp(iqx) + c.c., n_q = (4/N_k) sum_k conj(u_k) du_k.
Second-order energy per cell: Re integral conj(w) n_q (2q not reciprocal).
The reference is a nonlinear self-consistent supercell calculation.
All quantities are in Hartree atomic units; b = 2 pi / a.
"""
import numpy as np

a = 4.0                      # lattice constant
b = 2 * np.pi / a            # reciprocal lattice vector
MAX_WAVE = 12                # plane waves -12..12 per primitive cell
POINTS = 50                  # grid points per primitive cell
dx = a / POINTS
V_COS, V_SIN = 1.0, 0.3      # local potential amplitudes
D_NONLOCAL, BETA_WIDTH = -0.3, 0.5   # separable nonlocal potential
G_REPULSION, RANGE = 1.0, 0.5        # Gaussian electron repulsion


def local_potential(x):
    return -V_COS * np.cos(b * x) + V_SIN * np.sin(2 * b * x)


def periodic_part(x):
    """Lattice-periodic factor w(x) of the perturbation."""
    return 0.5 + 0.25j * np.exp(1j * b * x)


def beta(x):
    return np.exp(-x**2 / (2 * BETA_WIDTH**2))


def beta_fourier(wave):
    return BETA_WIDTH * np.sqrt(2 * np.pi) * np.exp(-(BETA_WIDTH * wave)**2 / 2)


def basis(cells):
    G = b / cells * np.arange(-MAX_WAVE * cells, MAX_WAVE * cells + 1)
    x = dx * np.arange(POINTS * cells)
    return G, x, np.exp(1j * np.outer(x, G))


def hamiltonian(k, potential, cells):
    G, x, waves = basis(cells)
    H = waves.conj().T @ (potential[:, None] * waves) / len(x)
    H = H + np.diag(0.5 * (k + G)**2)
    sites = a * np.arange(cells)
    proj = beta_fourier(k + G)[:, None] * np.exp(-1j * np.outer(k + G, sites))
    return H + D_NONLOCAL * proj @ proj.conj().T / (cells * a)


def induced(field, q):
    """Periodic part of the repulsion potential of field(x) exp(iqx)."""
    wave = 2 * np.pi * np.fft.fftfreq(len(field), d=dx) + q
    kernel = G_REPULSION * np.exp(-(RANGE * wave)**2 / 2)
    return np.fft.ifft(np.fft.fft(field) * kernel)


def mean_field(cells, n_k, strength=0.0, q=0.0):
    """Nonlinear self-consistent state with the perturbation included."""
    G, x, waves = basis(cells)
    length = cells * a
    bare = local_potential(x)
    bare = bare + strength * 2 * np.real(periodic_part(x) * np.exp(1j * q * x))
    ks = 2 * np.pi / (length * n_k) * (np.arange(n_k) - n_k // 2)
    density = np.full(len(x), 2 / a)
    converged = False
    for _ in range(300):
        hartree = induced(density, 0.0).real
        new, band, orbitals, levels = np.zeros(len(x)), 0.0, [], []
        for k in ks:
            e, c = np.linalg.eigh(hamiltonian(k, bare + hartree, cells))
            u = waves @ c[:, :cells] / np.sqrt(length)
            new = new + 2 / n_k * np.sum(np.abs(u)**2, axis=1)
            band += 2 / n_k * np.sum(e[:cells])
            orbitals.append(u * np.exp(1j * k * x)[:, None])
            levels.append(e)
        if np.max(np.abs(new - density)) < 1e-12:
            converged = True
            break
        density = density + 0.5 * (new - density)
    assert converged
    energy = band - dx * np.sum(hartree * new)
    energy += 0.5 * dx * np.sum(new * induced(new, 0.0).real)
    return dict(energy=energy / cells, density=new, potential=bare + hartree,
                ks=ks, orbitals=orbitals, levels=np.array(levels))


def sternheimer(ground, q, interacting=True, alpha=2.0):
    """Linear response using functions of one primitive cell only."""
    G, x, waves = basis(1)
    n_k = len(ground["ks"])
    states = []
    for k in ground["ks"]:
        e, c = np.linalg.eigh(hamiltonian(k, ground["potential"], 1))
        H_q = hamiltonian(k + q, ground["potential"], 1)
        filled = np.linalg.eigh(H_q)[1][:, :1]
        P_v = filled @ filled.conj().T
        bare_op = H_q - e[0] * np.eye(len(G))
        states.append(dict(k=k, e=e[0], u=waves @ c[:, 0] / np.sqrt(a),
                           filled=filled[:, 0], P_v=P_v, bare_op=bare_op,
                           op=bare_op + alpha * P_v))
    n_q = np.zeros(POINTS, complex)
    converged = False
    for _ in range(300):
        field = periodic_part(x)
        if interacting:
            field = field + induced(n_q, q)
        new = np.zeros(POINTS, complex)
        for s in states:
            drive = waves.conj().T @ (field * s["u"]) * np.sqrt(a) / POINTS
            s["d"] = np.linalg.solve(s["op"], -(drive - s["P_v"] @ drive))
            s["du"] = waves @ s["d"] / np.sqrt(a)
            new = new + 4 / n_k * s["u"].conj() * s["du"]
        if np.max(np.abs(new - n_q)) < 1e-12:
            converged = True
            break
        n_q = n_q + 0.5 * (new - n_q)
    assert converged
    energy2 = dx * np.sum(periodic_part(x).conj() * new).real
    return dict(n_q=new, energy2=energy2, states=states, field=field)


# Primitive-cell calculation at a commensurate wavevector
CELLS, N_K = 5, 10
q = 2 * b / CELLS
ground = mean_field(1, N_K)
valence, conduction = ground["levels"][:, 0], ground["levels"][:, 1]
gap = conduction.min() - valence.max()
width = valence.max() - valence.min()
assert gap > 0.05 and width < 2.0
resp = sternheimer(ground, q)
free = sternheimer(ground, q, interacting=False)

# Supercell: finite differences of the nonlinear self-consistent solution
step = 0.002
runs = {m: mean_field(CELLS, N_K // CELLS, m * step, q) for m in range(-2, 3)}


def slope(f):
    return (8 * (f[1] - f[-1]) - (f[2] - f[-2])) / (12 * step)


E = {m: r["energy"] for m, r in runs.items()}
energy2_super = (-E[2] + 16 * E[1] - 30 * E[0] + 16 * E[-1] - E[-2])
energy2_super /= 24 * step**2
assert abs(E[0] - ground["energy"]) < 1e-9
X = basis(CELLS)[1]
n1_super = slope({m: r["density"] for m, r in runs.items()})
n1_cell = 2 * np.real(np.tile(resp["n_q"], CELLS) * np.exp(1j * q * X))
density_error = np.max(np.abs(n1_super - n1_cell))
assert np.max(np.abs(n1_cell)) > 1e-2
assert density_error < 1e-6
assert abs(energy2_super - resp["energy2"]) < 1e-6

# The orbital itself at k = -q/2, from the change of the occupied projector
s = resp["states"][3]
assert abs(s["k"] + q / 2) < 1e-12
psi = np.tile(s["u"], CELLS) * np.exp(1j * s["k"] * X) / np.sqrt(CELLS)
projected = {}
for m, r in runs.items():
    phi = r["orbitals"][1]   # supercell Bloch vector zero
    projected[m] = phi @ (phi.conj().T @ psi) * dx
assert np.max(np.abs(projected[0] - psi)) < 1e-8
change = slope(projected).reshape(CELLS, POINTS)
cell_x = basis(1)[1]
parts = []
for m in range(CELLS):       # sort by Bloch vector m b / CELLS
    phase = np.exp(-2j * np.pi * m * np.arange(CELLS) / CELLS)
    parts.append(phase @ change / CELLS)
expected = s["du"] * np.exp(1j * (s["k"] + q) * cell_x) / np.sqrt(CELLS)
plus = int(round((s["k"] + q) / b * CELLS)) % CELLS
minus = int(round((s["k"] - q) / b * CELLS)) % CELLS
orbital_error = np.max(np.abs(parts[plus] - expected))
others = max(np.max(np.abs(parts[m])) for m in range(CELLS)
             if m not in (plus, minus))
assert np.max(np.abs(expected)) > 1e-2
assert orbital_error < 1e-6 and others < 1e-6
assert np.max(np.abs(parts[minus])) > 1e-3

# Degeneracy of filled states and its removal by the projector term
singular = np.min(np.abs(np.linalg.eigvalsh(s["bare_op"])))
regular = np.min(np.linalg.eigvalsh(s["op"]))
assert singular < 1e-9 and regular > gap - 1e-9
alpha_change = np.max(np.abs(sternheimer(ground, q, alpha=5.0)["n_q"]
                             - resp["n_q"]))
assert alpha_change < 1e-9

# Irrational q: insert the orbital in the real-space equation, far cells too
q_irr = (3 - np.sqrt(5)) / 2 * b
irr = sternheimer(ground, q_irr)
t = irr["states"][3]
G = basis(1)[0]


def bloch(x, wavevector, coefficients):
    x = np.atleast_1d(x)
    return np.exp(1j * np.outer(x, wavevector + G)) @ coefficients / np.sqrt(a)


k_new = t["k"] + q_irr
u_filled = bloch(cell_x, 0.0, t["filled"])
overlap = dx * np.sum(u_filled.conj() * irr["field"] * t["u"])
residual, largest_drive, h = 0.0, 0.0, 0.005
y = np.arange(-5.0, 5.0001, 0.05)
for cell in (0, 7, 23):
    for i in (3, 17, 31, 44):
        x0 = cell * a + cell_x[i]
        f = bloch(x0 + h * np.arange(-2, 3), k_new, t["d"])
        second = (-f[0] + 16 * f[1] - 30 * f[2] + 16 * f[3] - f[4]) / (12 * h**2)
        left = -0.5 * second + (ground["potential"][i] - t["e"]) * f[2]
        for site in a * np.arange(cell - 2, cell + 4):
            integral = 0.05 * np.sum(beta(y) * bloch(site + y, k_new, t["d"]))
            left += D_NONLOCAL * beta(x0 - site) * integral
        drive = irr["field"][i] * t["u"][i] * np.exp(1j * k_new * x0)
        drive -= overlap * bloch(x0, k_new, t["filled"])[0]
        residual = max(residual, abs(left + drive))
        largest_drive = max(largest_drive, abs(drive))
assert largest_drive > 1e-2 and residual < 1e-5 * largest_drive
assert abs(np.vdot(t["filled"], t["d"])) < 1e-10

# Convergence of the k sum at the irrational wavevector
irr_fine = sternheimer(mean_field(1, 2 * N_K), q_irr)
assert abs(irr_fine["energy2"] - irr["energy2"]) < 1e-4
irr_finer = sternheimer(mean_field(1, 4 * N_K), q_irr)
assert abs(irr_finer["energy2"] - irr_fine["energy2"]) < 1e-6

print(f"lattice constant a = {a:.1f} bohr, b = 2 pi/a = {b:.6f} 1/bohr")
print(f"local potential: cos {-V_COS:.1f}, sin(2bx) {V_SIN:.1f} hartree")
print(f"nonlocal strength {D_NONLOCAL:.1f} hartree/bohr,"
      f" projector width {BETA_WIDTH:.1f} bohr")
print(f"repulsion strength {G_REPULSION:.1f} hartree bohr,"
      f" range {RANGE:.1f} bohr")
w_f = np.fft.fft(periodic_part(cell_x)) / POINTS
print(f"w Fourier parts: G=0 {w_f[0].real:.2f}, G=b {w_f[1].imag:.2f} i hartree")
print(f"k points in primitive cell: {N_K}; supercell: {N_K // CELLS}")
print(f"band gap = {gap:.6f} hartree, valence width = {width:.6f} hartree")
print(f"energy per cell = {ground['energy']:.8f} hartree")
print(f"--- commensurate q = {q / b:.4f} b = {q:.6f} 1/bohr")
print(f"chosen k = {s['k'] / b:.2f} b, k+q = {(s['k'] + q) / b:.2f} b")
print(f"filled level at k = {s['e']:.6f} hartree")
print(f"smallest |eigenvalue|, no projector term = {singular:.1e} hartree")
print(f"smallest eigenvalue, alpha = 2 hartree: {regular:.6f} hartree")
print(f"norm^2 of du in one cell = {dx * np.sum(np.abs(s['du'])**2):.6f}")
for name, r in (("without induced field", free), ("self-consistent", resp)):
    parts_n = np.fft.fft(r["n_q"]) / POINTS
    print(f"n_q {name} (1/bohr):")
    for label, j in (("-b", -1), ("0", 0), ("+b", 1)):
        print(f"  G = {label:>2}: {parts_n[j].real:+.6f} {parts_n[j].imag:+.6f} i")
print(f"E2 per cell, no induced field = {free['energy2']:.8f} hartree")
print(f"E2 per cell, self-consistent  = {resp['energy2']:.8f} hartree")
print(f"E2 per cell, supercell        = {energy2_super:.8f} hartree")
print(f"finite-difference strength step = {step:.3f}")
print(f"largest density response = {np.max(np.abs(n1_cell)):.6f} 1/bohr")
print(f"largest density difference = {density_error:.1e} 1/bohr")
print(f"largest orbital part at k+q = {np.max(np.abs(expected)):.6f} bohr^-1/2")
print(f"largest orbital difference = {orbital_error:.1e} bohr^-1/2")
print(f"largest part outside k+q, k-q = {others:.1e} bohr^-1/2")
print(f"change of n_q for alpha 2 -> 5 hartree = {alpha_change:.1e} 1/bohr")
print(f"matrix size: primitive {len(G)}, supercell {len(basis(CELLS)[0])}")
print(f"--- irrational q = {q_irr / b:.6f} b = {q_irr:.6f} 1/bohr")
print(f"largest driving term = {largest_drive:.6f} hartree bohr^-1/2")
print(f"largest equation residual = {residual:.1e} hartree bohr^-1/2")
for n, r in ((N_K, irr), (2 * N_K, irr_fine), (4 * N_K, irr_finer)):
    print(f"E2 per cell with {n} k points = {r['energy2']:.8f} hartree")
print("--- self-consistent E2 per cell against q")
for fraction in (0.1, 0.2, 0.3, 0.4):
    value = sternheimer(ground, fraction * b)["energy2"]
    assert value < 0
    print(f"q = {fraction:.1f} b: {value:.6f} hartree")
print("all assertions hold")
```

Printed output:

```
lattice constant a = 4.0 bohr, b = 2 pi/a = 1.570796 1/bohr
local potential: cos -1.0, sin(2bx) 0.3 hartree
nonlocal strength -0.3 hartree/bohr, projector width 0.5 bohr
repulsion strength 1.0 hartree bohr, range 0.5 bohr
w Fourier parts: G=0 0.50, G=b 0.25 i hartree
k points in primitive cell: 10; supercell: 2
band gap = 0.803294 hartree, valence width = 0.082051 hartree
energy per cell = -0.31819201 hartree
--- commensurate q = 0.4000 b = 0.628319 1/bohr
chosen k = -0.20 b, k+q = 0.20 b
filled level at k = 0.189604 hartree
smallest |eigenvalue|, no projector term = 1.0e-14 hartree
smallest eigenvalue, alpha = 2 hartree: 1.125679 hartree
norm^2 of du in one cell = 0.008854
n_q without induced field (1/bohr):
  G = -b: +0.075456 +0.037108 i
  G =  0: -0.084587 -0.047492 i
  G = +b: -0.094984 -0.097931 i
n_q self-consistent (1/bohr):
  G = -b: +0.047880 +0.019351 i
  G =  0: -0.060300 -0.031498 i
  G = +b: -0.062996 -0.074075 i
E2 per cell, no induced field = -0.26710498 hartree
E2 per cell, self-consistent  = -0.19467423 hartree
E2 per cell, supercell        = -0.19467423 hartree
finite-difference strength step = 0.002
largest density response = 0.420503 1/bohr
largest density difference = 1.5e-11 1/bohr
largest orbital part at k+q = 0.029696 bohr^-1/2
largest orbital difference = 3.8e-12 bohr^-1/2
largest part outside k+q, k-q = 2.1e-12 bohr^-1/2
change of n_q for alpha 2 -> 5 hartree = 2.6e-16 1/bohr
matrix size: primitive 25, supercell 121
--- irrational q = 0.381966 b = 0.599991 1/bohr
largest driving term = 0.113930 hartree bohr^-1/2
largest equation residual = 1.2e-10 hartree bohr^-1/2
E2 per cell with 10 k points = -0.18739616 hartree
E2 per cell with 20 k points = -0.18739616 hartree
E2 per cell with 40 k points = -0.18739616 hartree
--- self-consistent E2 per cell against q
q = 0.1 b: -0.092332 hartree
q = 0.2 b: -0.118672 hartree
q = 0.3 b: -0.154758 hartree
q = 0.4 b: -0.194674 hartree
all assertions hold
```
